## Question

I use the isotropic Debye-model $B$ factor for germanium between 80 K and 900 K:

$$B=\frac{6h^2}{Mk\Theta}\left[\frac{\phi(x)}{x}+\frac14\right],\qquad x=\frac{\Theta}{T},\qquad \phi(x)=\frac1x\int_0^x\frac{t\,dt}{e^t-1}.$$

How does $B$ scale with $T$, $\Theta$ and $M$ when each is small or large? What are the leading corrections, where do the regimes meet, and which regime applies to my temperatures?

## Answer

**In short:** $B$ is constant at low $T$ and proportional to $T$ at high $T$. The two leading laws meet at $T=\Theta/4$, which is 93.2 K for your crystal, so your range starts in the crossover and ends in the classical regime.

### Premises and conventions

With $s=\sin\theta/\lambda$, the scattered amplitude of an atom carries the factor $e^{-Bs^2}$ and the Bragg intensity $e^{-2Bs^2}$. Here $B=8\pi^2\langle u^2\rangle$, where $u$ is the displacement along one direction.

The vibrations are harmonic. All atoms have the same mass $M$ and equivalent sites of cubic symmetry. The spectrum has three modes per atom, with normalised density $3\omega^2/\omega_D^3$ up to $\omega_D=k\Theta/\hbar$, and $\Theta$ does not depend on temperature.

A mode of frequency $\omega$ has mean square mass-weighted amplitude $(\hbar/2\omega)\coth(\hbar\omega/2kT)$. Averaging over modes, with $y=\omega/\omega_D$, gives

$$\langle u^2\rangle=\frac{3\hbar^2}{Mk\Theta}f(x),\qquad f(x)=\frac12\int_0^1 y\coth\frac{xy}{2}\,dy .$$

Since $\tfrac12\coth(t/2)=\tfrac12+1/(e^t-1)$, the substitution $t=xy$ gives $f=\tfrac14+\phi(x)/x$. With $24\pi^2\hbar^2=6h^2$, this is your formula.

### What dimensions alone fix

The inputs are $\hbar$, $M$, $k\Theta$ and $kT$. The combination $\hbar^2/(Mk\Theta)$ is an area, and $T/\Theta$ is dimensionless. Hence $B$ is $h^2/(Mk\Theta)$ times a function of $T/\Theta$.

Two limits fix the exponents:

- **Zero-point motion** does not contain $T$, so $f$ tends to a constant.
- **Classical motion** does not contain $\hbar$ once the stiffness $K=M\omega_D^2$ is held fixed. Then $B\propto kT/K$, so $f\propto 1/x$.

The integral supplies the coefficients.

### Temperature: small and large

**High $T$.** For small $t$, $t/(e^t-1)=1-t/2+t^2/12-\dots$, so $\phi=1-x/4+x^2/36-\dots$. The constant $\tfrac14$ cancels:

$$B\simeq B_{\rm h}=\frac{6h^2T}{Mk\Theta^2}\left(1+\frac{x^2}{36}\right).$$

**Low $T$.** Extending the integral to infinity gives $\pi^2/6$. The omitted tail is of order $x e^{-x}$, so

$$B\simeq B_{\rm l}=\frac{6h^2}{Mk\Theta}\left[\frac14+\frac{\pi^2}{6}\left(\frac{T}{\Theta}\right)^2\right].$$

### Debye temperature and mass

Multiplying out shows the dependence on $\Theta$ at fixed $M$ and $T$:

| Regime | Leading term | Correction |
|---|---|---|
| $\Theta\ll T$ | $6h^2T/(Mk\Theta^2)$ | $h^2/(6MkT)$ |
| $\Theta\gg T$ | $3h^2/(2Mk\Theta)$ | $\pi^2h^2T^2/(Mk\Theta^3)$ |

The first quantum correction at small $\Theta$ does not contain $\Theta$.

For the mass, state what is held fixed. At fixed $\Theta$, $B\propto1/M$. An isotope change in the harmonic model instead keeps $K$ fixed, so $\Theta\propto M^{-1/2}$:

| Regime at fixed $K$ | Leading term | Correction |
|---|---|---|
| heavy, $kT\gg\hbar\sqrt{K/M}$ | $24\pi^2kT/K$ | $h^2/(6MkT)$ |
| light, $kT\ll\hbar\sqrt{K/M}$ | $6\pi^2\hbar/\sqrt{MK}$ | $4\pi^4(kT)^2\sqrt M/(\hbar K^{3/2})$ |

One local exponent covers all three parameters. Differentiating $x^2f=\int_0^x(t/2)\coth(t/2)\,dt$ gives

$$p\equiv\frac{\partial\ln B}{\partial\ln T}=2-\frac{\coth(x/2)}{2f(x)} .$$

Then $B$ varies locally as $\Theta^{-(1+p)}$ at fixed $M,T$, and as $M^{-(1-p)/2}$ at fixed $K,T$. The limits are $p\simeq(4\pi^2/3)(T/\Theta)^2$ at low $T$ and $p\simeq1-x^2/18$ at high $T$.

### Where the crossovers lie

**Leading laws.** The classical line equals the zero-point value when $1/x=\tfrac14$, or $T=\Theta/4$. At that point the full $B$ is 1.39 times its zero-point value.

**Two-term forms.** Setting $B_{\rm h}=B_{\rm l}$ gives

$$\frac{x^3}{36}-\frac{x^2}{4}+x-\frac{\pi^2}{6}=0 .$$

The derivative $x^2/12-x/2+1$ has no real zero, so there is one real root, $x_c=$ 3.56.

Both forms lie above $B$. For $B_{\rm l}$ the reason is that a positive tail was added. For $B_{\rm h}$ it follows from

$$\frac t2\coth\frac t2=1+\sum_{n\ge1}\frac{2t^2}{t^2+4\pi^2n^2}<1+\frac{t^2}{12}.$$

The smaller form is therefore the closer one. The relative excess of $B_{\rm h}$ grows with $x$ and that of $B_{\rm l}$ falls with $x$, so the worst case of "take the smaller" is at $x_c$. There the excess is 2.80 %.

**Pure leading laws.** If you allow a leading correction of relative size $\varepsilon$, the classical law needs $T\ge\Theta/(6\sqrt\varepsilon)$. The constant law needs $T\le(\Theta/\pi)\sqrt{3\varepsilon/2}$.

### Numbers for germanium

I take $M=$ 72.63 amu and the compiled Debye temperature $\Theta=$ 373 K (Råsander 2015), used as the cutoff defined above. The area scale $6h^2/(Mk\Theta)$ is 0.424 Å², and the zero-point value is a quarter of it, 0.106 Å².

| $T$ (K) | $T/\Theta$ | $B$ (Å²) | $B_{\rm h}$ (Å²) | $B_{\rm l}$ (Å²) | $p$ |
|---|---|---|---|---|---|
| 80 | 0.214 | 0.137 | 0.146 | 0.138 | 0.423 |
| 150 | 0.402 | 0.198 | 0.200 | 0.219 | 0.736 |
| 300 | 0.804 | 0.356 | 0.356 | 0.557 | 0.920 |
| 600 | 1.61 | 0.690 | 0.690 | 1.91 | 0.979 |
| 900 | 2.41 | 1.03 | 1.03 | 4.17 | 0.991 |

- The two-term forms change places at $\Theta/x_c=$ 105 K. Use $B_{\rm l}$ below that temperature and $B_{\rm h}$ above it.
- For $\varepsilon=$ 1 %, the pure classical law starts at 622 K. The constant law ends at 14.5 K, below your range.
- From 80 K to 900 K, $T$ grows by a factor of 11.2 and $B$ by a factor of 7.50. Zero-point motion makes the second factor smaller.
- A small relative increase in $\Theta$ lowers $B$ by 1.42 times that fraction at 80 K, and by 1.99 times at 900 K.

### What this does to a reflection

At small $s$ the amplitude factor is $1-Bs^2+\tfrac12B^2s^4-\dots$; at large $s$ it falls faster than any inverse power of $s$. The crossover scale is $s_e=B^{-1/2}$, where the factor is $1/e$.

At low $T$, $s_e$ is constant up to the factor $1-(\pi^2/3)(T/\Theta)^2$. At high $T$ it falls as $T^{-1/2}$, with the correction factor $1-x^2/72$. In this model $s_e$ drops from 2.70 Å⁻¹ at 80 K to 0.986 Å⁻¹ at 900 K.